# How many 112-atom InGaZnO4 cells fix a sixfold-indium fraction?: a numerical check

```python
"""
Result under test: with independent indium sites, the number of 112-atom
InGaZnO4 cells that fixes a sixfold-indium fraction p to standard error SE is
    M = ceil( p (1 - p) / (n SE^2) ),   n = indium atoms per cell,
which is 157 for p = 1/2 and SE = 0.01.
Also tested: the variance factor D = 1 + (n - 1) rho for sites with mean pair
correlation rho, the error floor for correlated cells, the scatter of the
sample variance, and the number of oxygens crossed by a shifted cutoff.
"""
from fractions import Fraction
from math import ceil, erf, floor, pi, sqrt, tanh, atanh

import numpy as np
from scipy.constants import N_A
from scipy.stats import binom

rng = np.random.default_rng(12345)

# ---------- inputs ----------
formula = {"In": 1, "Ga": 1, "Zn": 1, "O": 4}
atomic_mass = {"In": 114.818, "Ga": 69.723, "Zn": 65.38, "O": 15.999}  # g/mol
atoms_per_cell = 112
target = Fraction(1, 100)
half = Fraction(1, 2)

atoms_per_formula = sum(formula.values())
assert atoms_per_cell % atoms_per_formula == 0
formulas_per_cell = atoms_per_cell // atoms_per_formula
n = formulas_per_cell * formula["In"]


def cells_needed(p, variance_factor=1):
    """Derived formula; exact when its arguments are fractions."""
    return ceil(variance_factor * p * (1 - p) / (n * target**2))


# ---------- one cell: every pattern of sixfold / not sixfold sites ----------
patterns = (np.arange(2**n)[:, None] >> np.arange(n)) & 1
counts = patterns.sum(axis=1)


def enumerated_cell_pmf(p):
    weights = np.prod(np.where(patterns == 1, p, 1 - p), axis=1)
    return np.bincount(counts, weights=weights, minlength=n + 1)


def pmf_sd(pmf):
    k = np.arange(len(pmf))
    mean = np.sum(k * pmf)
    return sqrt(np.sum((k - mean) ** 2 * pmf))


def search_cells(p):
    """Smallest M found by adding cells one at a time (exact convolution)."""
    cell = enumerated_cell_pmf(p)
    total, m = cell.copy(), 1
    # the 1e-9 margin covers rounding where the target is met exactly
    while pmf_sd(total) / (n * m) > float(target) * (1 + 1e-9):
        total = np.convolve(total, cell)
        m += 1
    return m, total


for p_test in (0.5, 0.3):
    sd_enum = pmf_sd(enumerated_cell_pmf(p_test)) / n
    assert abs(sd_enum - sqrt(p_test * (1 - p_test) / n)) < 1e-10

needed = {}
for p_frac in (half, Fraction(2, 5), Fraction(3, 10)):
    found, pooled = search_cells(float(p_frac))
    assert found == cells_needed(p_frac)
    needed[p_frac] = found
    if p_frac == half:
        pooled_half = pooled
M = needed[half]
assert M == 157

sd_cell = pmf_sd(enumerated_cell_pmf(0.5)) / n
se_M = pmf_sd(pooled_half) / (n * M)
assert abs(se_M - sd_cell / sqrt(M)) < 1e-10

# ---------- chance of lying within one and two target errors ----------
sites = n * M
k_all = np.arange(sites + 1)
coverage = []
for multiple in (1, 2):
    reach = floor(multiple * target * sites)
    inside = np.abs(k_all - sites / 2) <= reach
    chance = pooled_half[inside].sum()
    normal = erf((reach + 0.5) / (sqrt(sites) / 2) / sqrt(2))
    assert abs(chance - normal) < 1e-3
    coverage.append(chance)

# ---------- correlated neighbours on a ring of n sites ----------
spins = 2 * patterns - 1
bonds = np.sum(spins * np.roll(spins, 1, axis=1), axis=1)
ring = {}
for t in (0.1, -0.1):
    coupling = atanh(t)
    w = np.exp(coupling * bonds)
    w /= w.sum()
    mean_count = np.sum(w * counts)
    var_fraction = np.sum(w * (counts - mean_count) ** 2) / n**2
    D_enum = var_fraction / (0.25 / n)
    corr = (spins * w[:, None]).T @ spins
    rho = (corr.sum() - np.trace(corr)) / (n * (n - 1))
    th = tanh(coupling)
    D_formula = (1 + th) / (1 - th) * (1 - th**n) / (1 + th**n)
    assert abs(D_enum - D_formula) < 1e-9
    assert abs(D_enum - (1 + (n - 1) * rho)) < 1e-9
    m_ring = cells_needed(0.5, D_formula)
    assert sqrt(var_fraction / m_ring) <= 0.01 < sqrt(var_fraction / (m_ring - 1))
    ring[t] = (rho, D_enum, m_ring)
assert ring[0.1][2] > M > ring[-0.1][2]

# ---------- sixfold probability that varies from cell to cell ----------
spread = 0.05
nodes, gl_weights = np.polynomial.legendre.leggauss(20)
q_values = 0.5 + spread * sqrt(3) * nodes          # uniform law with sd = spread
mixed = sum(0.5 * wt * binom.pmf(np.arange(n + 1), n, q)
            for q, wt in zip(q_values, gl_weights))
D_mixed = (pmf_sd(mixed) / n) ** 2 / (0.25 / n)
rho_mixed = spread**2 / 0.25
assert abs(D_mixed - (1 + (n - 1) * rho_mixed)) < 1e-9
M_mixed = cells_needed(0.5, D_mixed)

# ---------- simulated campaigns of M cells ----------
trials = 20000
fresh = rng.binomial(n, 0.5, size=(trials, M)) / n

# scatter of the sample variance between independent cells
kurt = (1 - 6 * 0.25) / (n * 0.25)
rel_var_formula = sqrt(2 / (M - 1) + kurt / M)
sample_var = fresh.var(axis=1, ddof=1)
rel_var_sim = sample_var.std() / sample_var.mean()
# 20000 trials fix a standard deviation to about 0.5 %
assert abs(rel_var_sim / rel_var_formula - 1) < 0.03

# cells that copy a common parent with probability copy_prob
copy_prob = 0.1
r_cells = copy_prob**2
parent = rng.binomial(n, 0.5, size=(trials, 1)) / n
copied = rng.random((trials, M)) < copy_prob
se_copy_sim = np.where(copied, parent, fresh).mean(axis=1).std()
se_copy = sd_cell * sqrt((1 + (M - 1) * r_cells) / M)
assert abs(se_copy_sim / se_copy - 1) < 0.03
floor_copy = sd_cell * sqrt(r_cells)
assert floor_copy > float(target)

# ---------- cell size and shift of the In-O cutoff ----------
density = 6.0                                       # g/cm3, rough film value
molar_mass = sum(formula[e] * atomic_mass[e] for e in formula)
volume = formulas_per_cell * molar_mass / (density * N_A) * 1e21   # nm3
edge = volume ** (1 / 3)
oxygens = formulas_per_cell * formula["O"]
oxygen_density = oxygens / volume
cutoff, shift, g_cut = 0.28, 0.01, 0.2              # nm, nm, pure number
shell = 4 * pi / 3 * ((cutoff + shift) ** 3 - cutoff**3)
crossings = oxygen_density * g_cut * shell
safe_shift = (cutoff**3 + 3 * float(target)
              / (4 * pi * oxygen_density * g_cut)) ** (1 / 3) - cutoff

# random periodic cells have g = 1, so the shell count can be checked directly
assert cutoff + shift < edge / 2
random_cells = 2000
indium = rng.random((random_cells, n, 1, 3))
oxygen = rng.random((random_cells, 1, oxygens, 3))
delta = indium - oxygen
delta -= np.round(delta)
distance = edge * np.sqrt(np.sum(delta**2, axis=-1))
before = np.sum(distance < cutoff, axis=2)
after = np.sum(distance < cutoff + shift, axis=2)
gain = (after - before).mean(axis=1)
gain_error = gain.std(ddof=1) / sqrt(random_cells)
assert abs(gain.mean() - oxygen_density * shell) < 4.5 * gain_error
class_change = abs(np.mean(after == 6) - np.mean(before == 6))
assert class_change <= gain.mean()

# ---------- printed numbers ----------
print(f"Atoms per formula unit: {atoms_per_formula}")
print(f"Indium atoms per {atoms_per_cell}-atom cell: {n}")
print(f"Target standard error: {float(target):.2f}")
print(f"Indium sites needed at p = 0.5: {float(half * half / target**2):.0f}")
print(f"Cells before rounding up: {float(half * half / (n * target**2)):.2f}")
for p_frac, m in needed.items():
    print(f"Cells needed at p = {float(p_frac):.1f}: {m}")
print(f"Standard error, 1 cell: {sd_cell:.4f}")
print(f"Standard error, 10 cells: {sd_cell / sqrt(10):.4f}")
print(f"Standard error, {M - 1} cells: {sd_cell / sqrt(M - 1):.6f}")
print(f"Standard error, {M} cells: {se_M:.6f}")
print(f"Indium sites in {M} cells: {sites}")
print(f"Atoms in {M} cells: {M * atoms_per_cell}")
print(f"Chance of error within 0.01: {coverage[0]:.3f}")
print(f"Chance of error within 0.02: {coverage[1]:.3f}")
for t, (rho, D, m) in ring.items():
    print(f"Ring t = {t:+.1f}: mean pair correlation {rho:+.4f}")
    print(f"Ring t = {t:+.1f}: variance factor D {D:.3f}, cells {m}")
print(f"Cell-to-cell spread s of probability: {spread:.2f}")
print(f"Spread model: pair correlation {rho_mixed:.3f}")
print(f"Spread model: D {D_mixed:.3f}, cells {M_mixed}")
print(f"Relative sd of sample variance, formula: {rel_var_formula:.3f}")
print(f"Relative sd of sample variance, simulated: {rel_var_sim:.3f}")
print(f"Copying probability a: {copy_prob:.2f}")
print(f"Correlation r between cells: {r_cells:.3f}")
print(f"Standard error with copying, formula: {se_copy:.4f}")
print(f"Standard error with copying, simulated: {se_copy_sim:.4f}")
print(f"Error floor with copying, any M: {floor_copy:.4f}")
print(f"Film density (rough input): {density:.1f} g/cm3")
print(f"Molar mass of InGaZnO4: {molar_mass:.2f} g/mol")
print(f"Cell volume: {volume:.3f} nm3")
print(f"Cubic cell edge: {edge:.3f} nm")
print(f"Oxygen number density: {oxygen_density:.1f} per nm3")
print(f"In-O cutoff (chosen): {cutoff:.2f} nm")
print(f"Cutoff shift (chosen): {shift:.2f} nm")
print(f"Pair distribution g at cutoff (chosen): {g_cut:.1f}")
print(f"Shell volume: {shell:.5f} nm3")
print(f"Oxygens crossed per In = bound on change: {crossings:.3f}")
print(f"Shift that keeps the bound at 0.01: {safe_shift:.5f} nm")
print(f"Random cells (g = 1): oxygens crossed {gain.mean():.3f}")
print(f"Random cells (g = 1): formula {oxygen_density * shell:.3f}")
print(f"Random cells: change of sixfold fraction {class_change:.3f}")
print("all assertions hold")
```

It prints:

```
Atoms per formula unit: 7
Indium atoms per 112-atom cell: 16
Target standard error: 0.01
Indium sites needed at p = 0.5: 2500
Cells before rounding up: 156.25
Cells needed at p = 0.5: 157
Cells needed at p = 0.4: 150
Cells needed at p = 0.3: 132
Standard error, 1 cell: 0.1250
Standard error, 10 cells: 0.0395
Standard error, 156 cells: 0.010008
Standard error, 157 cells: 0.009976
Indium sites in 157 cells: 2512
Atoms in 157 cells: 17584
Chance of error within 0.01: 0.691
Chance of error within 0.02: 0.956
Ring t = +0.1: mean pair correlation +0.0148
Ring t = +0.1: variance factor D 1.222, cells 191
Ring t = -0.1: mean pair correlation -0.0121
Ring t = -0.1: variance factor D 0.818, cells 128
Cell-to-cell spread s of probability: 0.05
Spread model: pair correlation 0.010
Spread model: D 1.150, cells 180
Relative sd of sample variance, formula: 0.110
Relative sd of sample variance, simulated: 0.110
Copying probability a: 0.10
Correlation r between cells: 0.010
Standard error with copying, formula: 0.0160
Standard error with copying, simulated: 0.0161
Error floor with copying, any M: 0.0125
Film density (rough input): 6.0 g/cm3
Molar mass of InGaZnO4: 313.92 g/mol
Cell volume: 1.390 nm3
Cubic cell edge: 1.116 nm
Oxygen number density: 46.0 per nm3
In-O cutoff (chosen): 0.28 nm
Cutoff shift (chosen): 0.01 nm
Pair distribution g at cutoff (chosen): 0.2
Shell volume: 0.01021 nm3
Oxygens crossed per In = bound on change: 0.094
Shift that keeps the bound at 0.01: 0.00110 nm
Random cells (g = 1): oxygens crossed 0.471
Random cells (g = 1): formula 0.470
Random cells: change of sixfold fraction 0.023
all assertions hold
```
